# Thermal capillary-wave roughness of a molten polymer film: a numerical check

```python
"""Thermal capillary-wave roughness of a molten polymer surface.

Result under test: for wavevectors between q_min and q_max,
    sigma^2 = kT / (2 pi gamma) * ln(q_max / q_min),
about (0.45 nm)^2 at 400 K, gamma = 0.03 N/m, q_max/q_min = 1000.
sigma: rms height; gamma: surface tension; kT: thermal energy.
The program also makes rough estimates for a 100 nm polymer film:
slope (area energy only), rigidity, nonretarded van der Waals,
gravity, finite bake time and freezing at a single temperature.
All internal quantities are in SI units.
"""
import math
import numpy as np
from scipy.constants import k as k_boltzmann, g as gravity
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar, brentq

# Inputs: the stated estimate, then rough typical film values
temperature = 400.0
gamma = 0.03
ratio = 1000.0
wave_short = 2e-9
wave_long = ratio * wave_short
thickness = 100e-9
hamaker = 1e-19
density = 1000.0
viscosities = (1e4, 1e6)
bake_time = 60.0
freeze_temperature = 370.0
tension_slope = -7e-5

kT = k_boltzmann * temperature
q_min = 2 * math.pi / wave_long
q_max = 2 * math.pi / wave_short
rigidity = kT


def log_variance(thermal, tension, cutoff_ratio):
    return thermal / (2 * math.pi * tension) * math.log(cutoff_ratio)


variance = log_variance(kT, gamma, ratio)
sigma = math.sqrt(variance)
assert abs(sigma - 0.45e-9) < 0.005e-9

# One cosine mode: Boltzmann average with the full area energy
area = wave_long**2
phase = 2 * math.pi * (np.arange(64) + 0.5) / 64
mode_variance = kT / (gamma * area * q_min**2)
amplitude_unit = math.sqrt(mode_variance)


def boltzmann_weight(y):
    slope2 = (y * amplitude_unit * q_min * np.sin(phase))**2
    extra = np.mean(slope2 / (1 + np.sqrt(1 + slope2)))
    return math.exp(-gamma * area * extra / kT)


norm = quad(boltzmann_weight, -15, 15)[0]
second = quad(lambda y: y * y * boltzmann_weight(y), -15, 15)[0]
mode_numeric = 0.5 * amplitude_unit**2 * second / norm
assert abs(mode_numeric / mode_variance - 1) < 1e-5


# Real-space surface, no Fourier modes. A uniform shift costs no energy,
# so the stiffness matrix is singular: adding 1/n^2 to every entry gives
# that mode eigenvalue 1, and its share is subtracted from the trace
def matrix_variance(n):
    eye = np.eye(n)
    ring = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
    stiffness = np.kron(ring, eye) + np.kron(eye, ring)
    inverse = np.linalg.inv(stiffness + 1.0 / n**2)
    return kT / gamma * (np.trace(inverse) - 1) / n**2


doubling_matrix = matrix_variance(40) - matrix_variance(20)
doubling_formula = log_variance(kT, gamma, 2.0)
assert abs(doubling_matrix / doubling_formula - 1) < 3e-3


# Explicit sum over all modes of a periodic square box
def mode_sums(inner, outer):
    squares = np.arange(outer + 1, dtype=float)**2
    inverse_sum, count = 0.0, 0
    for nx in range(1, outer + 1):
        last = math.isqrt(outer**2 - nx**2)
        first = 0
        if nx < inner:
            first = math.isqrt(inner**2 - nx**2 - 1) + 1
        inverse_sum += np.sum(1 / (nx**2 + squares[first:last + 1]))
        count += last - first + 1
    return 4 * inverse_sum, 4 * count


sum_large, count_large = mode_sums(10, 10 * int(ratio))
variance_sum = kT / gamma * sum_large / (4 * math.pi**2)
assert abs(variance_sum / variance - 1) < 5e-3
slope2 = kT * (q_max**2 - q_min**2) / (4 * math.pi * gamma)
slope2_sum = kT * count_large / (gamma * (10 * wave_long)**2)
assert abs(slope2_sum / slope2 - 1) < 1e-3
sum_box, _ = mode_sums(1, int(ratio))
sigma_box = math.sqrt(kT / gamma * sum_box / (4 * math.pi**2))


# Finite slopes, area energy only: Gaussian variational scale of the
# mode variances. The omitted measure is of the same first order in the
# mean square slope and can cancel the shift almost entirely
def mean_extra_area(s):
    return quad(lambda x: math.exp(-x) * s * x
                / (1 + math.sqrt(1 + s * x)), 0, 60)[0]


def area_derivative(s):
    return quad(lambda x: math.exp(-x) * x
                / (2 * math.sqrt(1 + s * x)), 0, 60)[0]


slope_scale = brentq(
    lambda c: 2 * c * area_derivative(c * slope2) - 1, 0.5, 3)
direct = minimize_scalar(
    lambda c: mean_extra_area(c * slope2) / slope2 - 0.5 * math.log(c),
    bounds=(0.5, 3), method="bounded", options={"xatol": 1e-9})
assert abs(direct.x - slope_scale) < 1e-5
sigma_slope = sigma * math.sqrt(slope_scale)


# Additional static stiffness terms, checked by quadrature
def static_variance(bend=0.0, spring=0.0):
    def integrand(log_q):
        q2 = math.exp(2 * log_q)
        return q2 / (gamma * q2 + bend * q2**2 + spring)
    integral = quad(integrand, math.log(q_min), math.log(q_max),
                    epsabs=0, epsrel=1e-11)[0]
    return kT / (2 * math.pi) * integral


bend_log = math.log(ratio) - 0.5 * math.log(
    (gamma + rigidity * q_max**2) / (gamma + rigidity * q_min**2))
variance_bend = kT / (2 * math.pi * gamma) * bend_log
assert abs(static_variance(bend=rigidity) / variance_bend - 1) < 1e-8
sigma_bend = math.sqrt(variance_bend)


def film_energy(h):
    return -hamaker / (12 * math.pi * h**2)


film_spring = -hamaker / (2 * math.pi * thickness**4)
dh = 1e-3 * thickness
spring_numeric = (film_energy(thickness + dh) - 2 * film_energy(thickness)
                  + film_energy(thickness - dh)) / dh**2
assert abs(spring_numeric / film_spring - 1) < 1e-5


def spring_variance(spring):
    shift = spring / gamma
    return kT / (4 * math.pi * gamma) * math.log(
        (q_max**2 + shift) / (q_min**2 + shift))


gravity_spring = density * gravity
for spring in (film_spring, gravity_spring, gamma * q_min**2):
    assert abs(static_variance(spring=spring)
               / spring_variance(spring) - 1) < 1e-8
sigma_film = math.sqrt(spring_variance(film_spring))
gravity_share = gravity_spring / (gamma * q_min**2)
unstable_wave = 2 * math.pi / math.sqrt(-film_spring / gamma)


# Viscous decay rate of a wave on a supported film
def decay_rate(q, viscosity):
    k = q * thickness
    c2 = math.cosh(k)**2
    return (gamma * q / (2 * viscosity)
            * (math.tanh(k) - k / c2) / (1 + k**2 / c2))


def stokes_rate(q, viscosity):
    # w'''' - 2w'' + w = 0 in depth qz; w = w' = 0 at the support
    companion = np.array([[0, 1, 0, 0], [0, 0, 1, 0],
                          [0, 0, 0, 1], [-1, 0, 2, 0]], dtype=float)
    basis = expm(companion * q * thickness)[:, 2:]
    shear = basis[2] + basis[0]
    normal = basis[3] - 3 * basis[1]
    weights = np.linalg.solve(np.array([shear, normal]), [0.0, 1.0])
    return -gamma * q / viscosity * (basis[0] @ weights)


for test_q in (q_min, 1 / thickness, 4 / thickness):
    assert abs(stokes_rate(test_q, 1e4)
               / decay_rate(test_q, 1e4) - 1) < 1e-7
band = np.geomspace(q_min, q_max, 400)
rates = np.array([decay_rate(q, viscosities[0]) for q in band])
assert np.all(np.diff(rates) > 0)

# Growth law against the variance of a noisy relaxing amplitude
rate_slow = decay_rate(q_min, viscosities[0])
steps = 100000
test_time = 1 / rate_slow
dt = test_time / steps
grown = 0.0
for _ in range(steps):
    grown = (1 - rate_slow * dt)**2 * grown + 2 * rate_slow * dt
assert abs(grown - (1 - math.exp(-2 * rate_slow * test_time))) < 1e-4


def baked_sigma(viscosity):
    def integrand(log_q):
        rate = decay_rate(math.exp(log_q), viscosity)
        return -math.expm1(-2 * rate * bake_time)
    integral = quad(integrand, math.log(q_min), math.log(q_max),
                    limit=200)[0]
    return math.sqrt(kT / (2 * math.pi * gamma) * integral)


baked = [baked_sigma(value) for value in viscosities]
assert baked[1] < baked[0] <= sigma * (1 + 1e-8)

# Freezing on cooling and sensitivity to the cutoff ratio
gamma_freeze = gamma + tension_slope * (freeze_temperature - temperature)
sigma_freeze = math.sqrt(log_variance(
    k_boltzmann * freeze_temperature, gamma_freeze, ratio))
sigma_low = math.sqrt(log_variance(kT, gamma, ratio / 10))
sigma_high = math.sqrt(log_variance(kT, gamma, ratio * 10))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(value):
    return 100 * (value / sigma - 1)


show("Temperature", temperature, "K")
show("Surface tension", gamma, "N/m")
show("Cutoff ratio", ratio)
show("Natural log of cutoff ratio", math.log(ratio), digits=5)
show("Thermal energy kT", kT, "J")
show("kT/(2 pi gamma)", kT / (2 * math.pi * gamma) * 1e18, "nm^2")
show("Mean square height", variance * 1e18, "nm^2")
show("RMS roughness", sigma * 1e9, "nm")
show("Variance per decade of q", variance / 3 * 1e18, "nm^2")
show("RMS, cutoff ratio ten times smaller", sigma_low * 1e9, "nm")
show("RMS, cutoff ratio ten times larger", sigma_high * 1e9, "nm")
show("Shortest wavelength", wave_short * 1e9, "nm")
show("Longest wavelength", wave_long * 1e6, "um")
show("q_min", q_min * 1e-9, "1/nm")
show("q_max", q_max * 1e-9, "1/nm")
show("RMS from sum in box ten longest waves wide",
     math.sqrt(variance_sum) * 1e9, "nm")
show("RMS from all modes in box one longest wave wide",
     sigma_box * 1e9, "nm")
show("Matrix variance gain on doubling width",
     doubling_matrix * 1e18, "nm^2")
show("Log-law variance gain on doubling width",
     doubling_formula * 1e18, "nm^2")
show("Mean square slope", slope2)
show("RMS slope", math.sqrt(slope2))
show("Variational factor on variance", slope_scale)
show("RMS with full area energy, no measure term", sigma_slope * 1e9, "nm")
show("Change from area energy alone", change(sigma_slope), "%", 3)
show("Assumed bending rigidity", rigidity, "J")
show("Rigidity/tension energy at q_max", rigidity * q_max**2 / gamma)
show("RMS with assumed rigidity", sigma_bend * 1e9, "nm")
show("Change from assumed rigidity", change(sigma_bend), "%", 3)
show("Film thickness", thickness * 1e9, "nm")
show("Hamaker constant (rough)", hamaker, "J")
show("Assumed nonretarded van der Waals W''", film_spring, "J/m^4")
show("Change from van der Waals term", change(sigma_film), "%", 3)
show("Instability wavelength for the assumed W''", unstable_wave * 1e6, "um")
show("Density (rough)", density, "kg/m^3")
show("Gravity/tension energy at q_min", gravity_share, digits=3)
show("Bake time", bake_time, "s")
for value, result in zip(viscosities, baked):
    show("Viscosity (rough)", value, "Pa s")
    show("  Amplitude decay time of longest wave",
         1 / decay_rate(q_min, value), "s")
    show("  RMS after bake from flat start", result * 1e9, "nm")
    show("  Change from finite bake time", change(result), "%", 3)
show("Freezing temperature (rough)", freeze_temperature, "K")
show("Tension slope (rough)", tension_slope, "N/(m K)")
show("Tension at freezing", gamma_freeze, "N/m")
show("RMS if all waves freeze at that temperature", sigma_freeze * 1e9, "nm")
show("Change if all waves freeze there", change(sigma_freeze), "%", 3)
print("every check passed")
```

Running it gives:

```
Temperature: 400 K
Surface tension: 0.03 N/m
Cutoff ratio: 1000
Natural log of cutoff ratio: 6.9078
Thermal energy kT: 5.523e-21 J
kT/(2 pi gamma): 0.0293 nm^2
Mean square height: 0.2024 nm^2
RMS roughness: 0.4499 nm
Variance per decade of q: 0.06746 nm^2
RMS, cutoff ratio ten times smaller: 0.3673 nm
RMS, cutoff ratio ten times larger: 0.5195 nm
Shortest wavelength: 2 nm
Longest wavelength: 2 um
q_min: 0.003142 1/nm
q_max: 3.142 1/nm
RMS from sum in box ten longest waves wide: 0.4504 nm
RMS from all modes in box one longest wave wide: 0.4631 nm
Matrix variance gain on doubling width: 0.02032 nm^2
Log-law variance gain on doubling width: 0.02031 nm^2
Mean square slope: 0.1446
RMS slope: 0.3802
Variational factor on variance: 1.142
RMS with full area energy, no measure term: 0.4807 nm
Change from area energy alone: 6.85 %
Assumed bending rigidity: 5.523e-21 J
Rigidity/tension energy at q_max: 1.817
RMS with assumed rigidity: 0.4327 nm
Change from assumed rigidity: -3.82 %
Film thickness: 100 nm
Hamaker constant (rough): 1e-19 J
Assumed nonretarded van der Waals W'': -1.592e+08 J/m^4
Change from van der Waals term: 0.00195 %
Instability wavelength for the assumed W'': 86.26 um
Density (rough): 1000 kg/m^3
Gravity/tension energy at q_min: 3.31e-08
Bake time: 60 s
Viscosity (rough): 1e+04 Pa s
  Amplitude decay time of longest wave: 12.09 s
  RMS after bake from flat start: 0.4499 nm
  Change from finite bake time: -8.81e-06 %
Viscosity (rough): 1e+06 Pa s
  Amplitude decay time of longest wave: 1209 s
  RMS after bake from flat start: 0.4323 nm
  Change from finite bake time: -3.91 %
Freezing temperature (rough): 370 K
Tension slope (rough): -7e-05 N/(m K)
Tension at freezing: 0.0321 N/m
RMS if all waves freeze at that temperature: 0.4183 nm
Change if all waves freeze there: -7.02 %
every check passed
```
